# Why neutral Evjen cubes miss the Madelung potential of CsCl

Sum the Coulomb potential at a positive ion of the CsCl structure over larger and larger neutral cubes, and the sum may settle on a value 77% too large in magnitude. For charges $\pm e$ and a cube edge $a=4$ Å, it would give a lattice energy of $-12.98$ eV per ion pair instead of $-7.33$ eV. Cubes ending on the other kind of ion settle just as firmly on $-1.67$ eV. Nothing in either sequence warns of the error.

## The belief and its appeal

The Coulomb sum over a lattice is conditionally convergent: its value depends on the order of summation. Evjen's method adds the ions in cubes centred on the reference ion. An ion on a face of the cube counts $1/2$, on an edge $1/4$, at a corner $1/8$. Each cube is then neutral. The belief is that neutrality removes the ambiguity, so that the cubes must converge to the Madelung potential, the site potential that fixes the lattice energy.

Take rigid point charges, $+e$ on a simple cubic lattice and $-e$ on the body centres. Lengths are in units of $a$, charges in $e$ and potentials in $e/(4\pi\varepsilon_0a)$, so a unit charge has potential $1/r$ and the cell volume is 1. The cubes are centred on a positive ion and have half-side $L$. If $L$ is an integer, the outermost plane is positive (type A); if $L$ is half-odd, it is negative (type B). Direct summation gives

| $L$ (A) | $V_A(L)$ | $L$ (B) | $V_B(L)$ | mean |
|---|---|---|---|---|
| 1 | −3.5389 | 1.5 | −0.5077 | −2.0233 |
| 10 | −3.6052 | 10.5 | −0.4654 | −2.0353 |
| 40 | −3.6061 | 40.5 | −0.4646 | −2.0354 |

Either sequence alone looks converged. Together they refute the belief, since one quantity cannot have two values. It remains to find what each limit means and why their mean is the useful number.

## What the lattice energy requires

Let $\Phi_0(\mathbf r)$ be the periodic potential of the infinite lattice whose average over a cell is zero. At an ion, the ion's own $\pm1/r$ is removed. Call the resulting value at a positive ion $V_M$.

A translation by $\mathbf h=(\tfrac12,\tfrac12,\tfrac12)$ exchanges the two kinds of ion. The sum $\Phi_0(\mathbf r+\mathbf h)+\Phi_0(\mathbf r)$ therefore has no source. It is periodic, hence bounded, and a bounded function that obeys Laplace's equation everywhere is constant. Its average is zero, so it vanishes. The potential at a negative ion is thus $-V_M$.

Now suppose that the interior of a real crystal has the potential $\Phi_0+c$, with a constant $c$ set by its surface. The bulk energy per ion pair, in units of $e^2/(4\pi\varepsilon_0a)$, is half the sum of charge times potential, because each interaction would otherwise be counted twice:

$$
\tfrac12\left[(+1)(V_M+c)+(-1)(-V_M+c)\right]=V_M .
$$

The constant cancels. So $V_M$ is the Madelung potential, and a potential measured at one site from outside the crystal is $V_M+c$. The question is whether Evjen's cubes have $c=0$.

## The constant in each limit

An A cube is a stack of whole unit cells, each with a charge $-1$ at its centre and $+1/8$ at its eight corners. An ion inside the cube belongs to eight cells, one on a face to four, one on an edge to two and one at a corner to one; this reproduces Evjen's weights. A B cube is a stack of cells with all charges reversed.

Let $v(\mathbf r)$ be the potential of one cell about its centre. The cell is neutral. Inversion symmetry removes its dipole and octupole. Cubic symmetry makes $\sum_i q_i x_i^2$, $\sum_i q_i y_i^2$ and $\sum_i q_i z_i^2$ equal and the mixed sums zero, so there is no traceless quadrupole either. The first surviving multipole is the hexadecapole, and $v$ falls as $R^{-5}$. Since the number of cells between $R$ and $R+dR$ grows as $R^2dR$, the cells left outside a cube contribute at most of order

$$
\int_L^\infty R^2R^{-5}\,dR=\frac{1}{2L^2}.
$$

The sum over cells converges absolutely, and its limit $\Phi$ does not depend on the order in which cells are added. A lattice translation merely relabels the cells, so $\Phi$ is periodic. It has the same sources as $\Phi_0$, and by the argument used above $\Phi-\Phi_0$ is a constant. Because $\Phi_0$ averages to zero, that constant is the cell average of $\Phi$:

$$
c=\int_{\rm cell}\sum_{\mathbf R}v(\mathbf r-\mathbf R)\,d^3r=\int_{\rm all\ space}v(\mathbf r)\,d^3r .
$$

The translated copies of one cell fill space, which gives the second form.

To evaluate it, integrate over a ball of radius $R$ that contains the cell. The average of $1/|\mathbf r-\mathbf r_i|$ over a sphere of radius $s$ is $1/r_i$ for $s<r_i$ and $1/s$ for $s>r_i$. Hence

$$
\int_{\rm ball}\frac{d^3r}{|\mathbf r-\mathbf r_i|}
=4\pi\left[\int_0^{r_i}\frac{s^2}{r_i}ds+\int_{r_i}^{R}s\,ds\right]
=4\pi\left[\frac{r_i^2}{3}+\frac{R^2}{2}-\frac{r_i^2}{2}\right]
=2\pi R^2-\frac{2\pi}{3}r_i^2 .
$$

Multiply by $q_i$ and sum. The term in $R^2$ drops out by neutrality, and the region outside the ball contributes nothing as $R\to\infty$, because $v$ falls as $R^{-5}$. What remains is

$$
c=-\frac{2\pi}{3}\sum_i q_i r_i^2 .
$$

Neutrality does not make this vanish. In an A cell the centre contributes zero and the corners lie at $r_i^2=3/4$, so $\sum_i q_ir_i^2=8\cdot\tfrac18\cdot\tfrac34=\tfrac34$. A B cell gives $-\tfrac34$. Therefore

$$
V_A=V_M-\frac{\pi}{2},\qquad V_B=V_M+\frac{\pi}{2}.
$$

A weighted average $wV_A+(1-w)V_B$ equals $V_M+(\tfrac12-w)\pi$. It is correct only for $w=\tfrac12$. One may equally use a single sequence and remove its known constant.

## The surface layer behind the constant

It may seem strange that a surface receding to infinity still matters. Compare an A cube of integer half-side $L$ with the next B cube, of half-side $L+\tfrac12$. Completing the old positive face raises its weight from $\tfrac12$ to 1, which adds $+\tfrac12$ per unit area. The new negative face adds $-\tfrac12$ per unit area, a distance $\tfrac12$ further out. The difference between the cubes is a closed double layer with dipole moment per area

$$
\tau=\tfrac12\cdot\tfrac12=\tfrac14,
$$

pointing inward, from negative to positive.

The edges need a separate count. Two uniform inner plates of density $\tfrac12$ meeting at an edge assign that row of ions $\tfrac14+\tfrac14=\tfrac12$, whereas the actual addition is $1-\tfrac14=\tfrac34$: an excess of $+\tfrac14$ per unit length. Outside, the face rows already cover the full plate, and the edge row is an extra $-\tfrac14$ per unit length. The two excesses form a neutral pair of lines. Their length grows as $L$ and their dipole potential per unit length falls as $L^{-2}$, so their effect vanishes as $1/L$ or faster. The corners, a fixed number of charges at distance $L$, also drop out. Replacing rows of ions by uniform plates, and treating the six pairs of plates of side $2L$ as one closed layer, likewise causes errors that vanish as $1/L$ or faster. The ideal layer used next describes the shell in the limit of large $L$.

An element $dS$ of the layer contributes $\tau\cos\theta\,dS/R^2=\tau\,d\omega$ at an interior point, where $\theta$ is the angle between the inward normal and the direction to the point, and $d\omega$ is the solid angle that the element subtends. Over the closed surface this adds up to $4\pi\tau=\pi$, whatever the size of the cube. Seen from outside, near and far faces subtend solid angles of opposite sign, and the total is zero. This is the difference $V_B-V_A=\pi$.

Subtracting the ion sums for $L=20$ and $L=20.5$ shows the layer at work: the difference is 3.1411 at the centre, 3.1411 at the interior point $(5.3,3.1,2.2)$, and 0.0001 at $(41,3,2)$, outside the cubes.

The separate constants can be read from the plane-averaged charge near a face. Outside an A crystal take zero field and zero potential. A sheet of density $\sigma$ changes the field by $4\pi\sigma$. Behind the first sheet, of density $+\tfrac12$, the field is $2\pi$, and over the distance $\tfrac12$ the potential falls to $-\pi$. The full negative sheet there reverses the field, and the potential climbs back to zero at the next positive sheet. The pattern repeats, with average $-\pi/2$. Reversing all charges gives $+\pi/2$ for B.

Each Evjen limit is thus a true potential, measured from vacuum, inside a model crystal with that particular surface. The mistake is to use it as the Madelung potential.

The mean also belongs to a single neutral crystal. Averaging the charges of the adjacent A and B cubes leaves $\tfrac12(\tfrac12+1)=\tfrac34$ on the last positive plane and $-\tfrac14$ on the negative plane beyond it. With this ending the interior constant is zero.

## The numbers

Since the error of each sequence has the form $C/L^2$ at leading order, two cubes of the same type determine the limit:

$$
V=\frac{L_2^2V(L_2)-L_1^2V(L_1)}{L_2^2-L_1^2}.
$$

With $L=20$ and $40$ for A, and $20.5$ and $40.5$ for B, this gives $V_A=-3.6062$ and $V_B=-0.4646$. Their mean is

$$
\tfrac12(-3.6062-0.4646)=-2.0354 .
$$

An Ewald sum provides $V_M$ without any cubes. It surrounds each point charge with a compensating Gaussian cloud, sums the resulting short-range potentials directly, and restores the clouds through a Fourier series without its constant term. In a neutral cell the short-range part also averages to zero, so the result is the zero-average potential. It gives $V_M=-2.0354$. The Madelung constant is therefore 2.0354 referred to $a$, or $2.0354\times\sqrt3/2=1.7627$ referred to the nearest-neighbour distance.

The pair means in the table settle faster than either sequence. The A and B cells have opposite charges, hence opposite coefficients; the sums give $C=0.0962$ for A and $-0.0962$ for B. The leading error of the mean is

$$
\frac C2\left[\frac1{L^2}-\frac1{(L+\frac12)^2}\right]\approx\frac{C}{2L^3}.
$$

For $a=4$ Å the unit of potential is 3.600 V. The two limits are $-12.982$ V and $-1.672$ V, and half their sum is $-7.327$ V. The electrostatic lattice energy is $-7.327$ eV per ion pair; short-range repulsion is not part of this model. The step between the two surfaces is 11.31 V, larger than the Madelung potential itself.

## Why the same recipe works for NaCl

In the NaCl structure, measure lengths in the nearest-neighbour distance $d$. A weighted cell of side 2 centred on a positive ion has charge $+1$ at the centre, $-\tfrac12$ on each face, $+\tfrac14$ on each edge and $-\tfrac18$ at each corner. These charges are products of three one-dimensional factors, one per axis, with weights $-\tfrac12,1,-\tfrac12$ at $-1,0,1$. Each factor has zero sum and zero first moment. In $\sum_i q_ix_i^2$ the factors for $y$ and $z$ enter through their sums, which vanish; the same holds for the other axes. So $\sum_i q_ir_i^2=0$ and there is no step.

An Evjen cube of odd half-side is a stack of such cells. For even half-side the cells are centred at points with three odd coordinates, which are negative ions, so all their charges are reversed; the second moment is again zero. Both kinds of cube therefore tend to the zero-average potential, which is the Madelung potential because a translation by $d$ along an axis exchanges the two kinds of ion. The first nonzero moment, $\sum_i q_ix_i^2y_i^2z_i^2$, is of sixth order. The cell potential falls as $R^{-7}$ and the error as $L^{-4}$. In units of $e/(4\pi\varepsilon_0d)$ the sums for $L=1,2,3$ are $-1.4560$, $-1.7518$ and $-1.7470$, and at $L=40$ the sum equals the Ewald value, $-1.7476$, to the digits given.

Success with NaCl therefore says nothing about CsCl. For neutral cells of cubic symmetry, which excludes both a dipole and a traceless quadrupole, the deciding quantity is the second moment $\sum_i q_ir_i^2$. A cell of lower symmetry may have a dipole or a traceless quadrupole; its potential would then fall only as $R^{-2}$ or $R^{-3}$, absolute convergence would be lost, and this criterion would no longer suffice.

Numbers in the example were calculated in double precision.
